# Full Coherence of Two Points Equalizes Their Coherence With a Third: a program that tests the result

```python
"""
Result under test: for three field amplitudes U1, U2, U3 with nonzero mean
intensity and g_ij = <U_i conj(U_j)> / sqrt(I_i I_j), |g12| = 1 forces
g13 = g12 g23 and hence |g13| = |g23|. For m = |g12| < 1 the sharp bound is
| |g13| - |g23| | <= sqrt(1 - m^2).
Example: two-pole illumination of a photomask; x is position in the mask
plane (nm), s a direction cosine of the light, wavelength in nm.
"""
import numpy as np
import sympy as sp
from scipy.constants import c as light_speed
from scipy.special import j1


def coherence_matrix(g12, g13, g23):
    g12, g13, g23 = np.broadcast_arrays(g12, g13, g23)
    matrix = np.zeros(g12.shape + (3, 3), dtype=complex)
    for k in range(3):
        matrix[..., k, k] = 1
    for i, j, g in ((0, 1, g12), (0, 2, g13), (1, 2, g23)):
        matrix[..., i, j] = g
        matrix[..., j, i] = np.conj(g)
    return matrix


def lowest_eigenvalue(g12, g13, g23):
    return np.linalg.eigvalsh(coherence_matrix(g12, g13, g23))[..., 0]


# Determinant, expanded symbolically, against the completed square
a, b, d, e, f, h = sp.symbols("a b d e f h", real=True)
z12, z13, z23 = a + sp.I * b, d + sp.I * e, f + sp.I * h
symbolic = sp.Matrix([[1, z12, z13],
                      [sp.conjugate(z12), 1, z23],
                      [sp.conjugate(z13), sp.conjugate(z23), 1]])
offset = sp.expand(z13 - z12 * z23)
square = sp.expand(offset * sp.conjugate(offset))
factored = (1 - a**2 - b**2) * (1 - f**2 - h**2) - square
assert sp.expand(symbolic.det() - factored) == 0

# Allowed disk of g13: eigenvalues decide, formula predicts
g12_test, g23_test = 0.8 * np.exp(0.7j), 0.5 * np.exp(-1.1j)
axis = np.linspace(-1.1, 1.1, 151)
g13_grid = axis[:, None] + 1j * axis[None, :]
disk_margin = ((1 - abs(g12_test)**2) * (1 - abs(g23_test)**2)
               - abs(g13_grid - g12_test * g23_test)**2)
allowed = lowest_eigenvalue(g12_test, g13_grid, g23_test) >= 0
clear = abs(disk_margin) > 1e-9
assert np.array_equal(allowed[clear], disk_margin[clear] > 0)
assert allowed.any() and not allowed.all()

# Full coherence: only the centre of the disk survives
g12_full = np.exp(0.7j)
centre = g12_full * g23_test
assert abs(lowest_eigenvalue(g12_full, centre, g23_test)) < 1e-12
shifts = 1e-3 * np.exp(2j * np.pi * np.arange(24) / 24)
shifted_eigenvalues = lowest_eigenvalue(g12_full, centre + shifts, g23_test)
assert np.all(shifted_eigenvalues < -1e-8)

# Sharp mismatch bound at one |g12|, by a scan over a grid of moduli and phases
m_scan = 0.8
moduli = np.linspace(0, 1, 41)
phases = 2 * np.pi * np.arange(16) / 16
A, B, P = np.meshgrid(moduli, moduli, phases, indexing="ij")
possible = lowest_eigenvalue(m_scan, A * np.exp(1j * P), B) > -1e-10
scan_mismatch = np.max(abs(A - B)[possible])
scan_bound = np.sqrt(1 - m_scan**2)
assert abs(scan_mismatch - scan_bound) < 1e-8
# Equal moduli do not imply full coherence
converse_eigenvalue = lowest_eigenvalue(0.2, 0.3, 0.3)
assert converse_eigenvalue > 0

# Example inputs (rough typical scanner values)
wavelength = 193.4
na_wafer, reduction = 1.35, 4.0
pole_centre, pole_radius = 0.8, 0.1
stray = 0.01
na_mask = na_wafer / reduction
s_pole, s_radius = pole_centre * na_mask, pole_radius * na_mask
x1, x3 = 0.0, 120.0
x2 = wavelength / (2 * s_pole)


def ensemble_from_poles(power_plus):
    """Average of products of fields over the relative phase of two poles."""
    relative_phase = 2 * np.pi * np.arange(8) / 8
    x = np.array([x1, x2, x3])[:, None]
    k = 2 * np.pi * s_pole / wavelength
    fields = (np.sqrt(power_plus) * np.exp(1j * k * x)
              + np.sqrt(1 - power_plus)
              * np.exp(-1j * k * x + 1j * relative_phase))
    raw = fields @ fields.conj().T / len(relative_phase)
    intensity = np.real(np.diag(raw))
    return fields, raw / np.sqrt(np.outer(intensity, intensity))


fields, g_equal = ensemble_from_poles(0.5)
_, g_unequal = ensemble_from_poles(0.6)
for g in (g_equal, g_unequal):
    assert abs(abs(g[0, 1]) - 1) < 1e-12
    assert abs(g[0, 2] - g[0, 1] * g[1, 2]) < 1e-12
    assert abs(abs(g[0, 2]) - abs(g[1, 2])) < 1e-12
assert np.allclose(fields[0], g_equal[0, 1] * fields[1], atol=1e-12)
cosine_13 = np.cos(2 * np.pi * s_pole * (x1 - x3) / wavelength)
assert abs(g_equal[0, 2] - cosine_13) < 1e-12


def disk_factor(distance, radius):
    v = 2 * np.pi * radius * np.abs(np.asarray(distance, float)) / wavelength
    safe = np.where(v < 1e-8, 1.0, v)
    return np.where(v < 1e-8, 1.0, 2 * j1(safe) / safe)


def illumination_coherence(distance, radius, stray_fraction):
    poles = (np.cos(2 * np.pi * s_pole * distance / wavelength)
             * disk_factor(distance, radius))
    return ((1 - stray_fraction) * poles
            + stray_fraction * disk_factor(distance, na_mask))


def disk_quadrature(distance, centre_s, radius):
    nodes, weights = np.polynomial.legendre.leggauss(40)
    r = 0.5 * radius * (nodes + 1)
    angle = 2 * np.pi * np.arange(80) / 80
    s_x = centre_s + r[:, None] * np.cos(angle)
    wave = np.exp(2j * np.pi * s_x * distance / wavelength)
    area_weight = (weights * r)[:, None] * np.ones(80)
    return np.sum(area_weight * wave) / np.sum(area_weight)


for distance in (x3, x2, 2100.0, 5000.0):
    direct = (1 - stray) * 0.5 * (
        disk_quadrature(distance, s_pole, s_radius)
        + disk_quadrature(distance, -s_pole, s_radius))
    direct += stray * disk_quadrature(distance, 0.0, na_mask)
    formula = illumination_coherence(distance, s_radius, stray)
    assert abs(direct - formula) < 1e-10

# Departures from the ideal: finite poles and stray light
line = np.arange(-6000.0, 6001.0)
cases = []
for name, radius, fraction in (("finite poles", s_radius, 0.0),
                               ("stray light", 0.0, stray),
                               ("both", s_radius, stray)):
    m = abs(float(illumination_coherence(x1 - x2, radius, fraction)))
    g13 = abs(illumination_coherence(x1 - line, radius, fraction))
    g23 = abs(illumination_coherence(x2 - line, radius, fraction))
    mismatch = abs(g13 - g23)
    bound = np.sqrt(1 - m**2)
    assert np.all(mismatch <= bound + 1e-12)
    here = int(np.argmin(abs(line - x3)))
    worst = int(np.argmax(mismatch))
    cases.append((name, m, bound, g13[here], g23[here], mismatch[here],
                  mismatch[worst], line[worst], g13[worst], g23[worst]))

# Laser bandwidth: loss of |g12| at fixed separation, without cancellation
fwhm_pm = 0.3
sigma_nm = fwhm_pm * 1e-3 / (2 * np.sqrt(2 * np.log(2)))
t, w = np.polynomial.hermite_e.hermegauss(20)
phase_error = np.pi * (-sigma_nm * t) / (wavelength + sigma_nm * t)
band_loss = np.sum(w * 2 * np.sin(phase_error / 2)**2) / np.sum(w)
band_bound = np.sqrt(band_loss * (2 - band_loss))
assert band_bound < 1e-3 * cases[0][2]

# Longitudinal field for polarization along y: E = (0, 1, -s_y/s_z)
edge = np.linspace(0, 2 * np.pi, 3601)
s_x, s_y = s_pole + s_radius * np.cos(edge), s_radius * np.sin(edge)
longitudinal = np.max(s_y**2 / (1 - s_x**2 - s_y**2))

# Lagged copy: U1(t) = U2(t - lag), U3 = U2, built as a periodic signal
sigma_ghz = light_speed * sigma_nm * 1e-9 / (wavelength * 1e-9)**2 * 1e-9
step_ns, samples, lag = 0.02, 2000, 5
period_ns = step_ns * samples
orders = np.arange(-300, 301)
line_power = np.exp(-0.5 * (orders / period_ns / sigma_ghz)**2)
rng = np.random.default_rng(7)
amplitude = np.sqrt(line_power) * np.exp(2j * np.pi * rng.random(601))
time = step_ns * np.arange(samples)
u2 = np.exp(-2j * np.pi * np.outer(time, orders / period_ns)) @ amplitude
u1, u3 = np.roll(u2, lag), u2


def time_coherence(first, second, delay):
    product = np.mean(np.roll(first, -delay) * second.conj())
    return product / np.sqrt(np.mean(abs(first)**2) * np.mean(abs(second)**2))


lag_ns = lag * step_ns
lag_12 = abs(time_coherence(u1, u2, lag))
equal_12 = abs(time_coherence(u1, u2, 0))
equal_13 = abs(time_coherence(u1, u3, 0))
equal_23 = abs(time_coherence(u2, u3, 0))
gaussian = np.exp(-0.5 * (2 * np.pi * sigma_ghz * lag_ns)**2)
assert abs(lag_12 - 1) < 1e-10 and abs(equal_23 - 1) < 1e-10
assert abs(equal_13 - gaussian) < 1e-4  # spectrum is cut at finite width
assert abs(time_coherence(u1, u3, lag + 3)
           - time_coherence(u1, u2, lag) * time_coherence(u2, u3, 3)) < 1e-10

print(f"wavelength: {wavelength:.1f} nm")
print(f"wafer-side NA: {na_wafer:.2f}; reduction: {reduction:.0f}")
print(f"mask-side NA: {na_mask:.4f}")
print(f"pole centre, radius / pupil radius: {pole_centre}, {pole_radius}")
print(f"pole direction cosine s: {s_pole:.4f}; radius: {s_radius:.5f}")
print(f"x1, x2, x3 at mask: {x1:.1f}, {x2:.2f}, {x3:.1f} nm")
print(f"x2 - x1 at wafer scale: {(x2 - x1) / reduction:.2f} nm")
for name, g in (("equal poles", g_equal), ("powers 0.6/0.4", g_unequal)):
    for label, i, j in (("g12", 0, 1), ("g13", 0, 2), ("g23", 1, 2)):
        value = g[i, j]
        print(f"{name}, {label}: {value.real + 0.0:.4f} "
              f"{value.imag + 0.0:+.4f} i, modulus {abs(value):.4f}")
print(f"scan at |g12| = {m_scan}: largest mismatch {scan_mismatch:.4f}, "
      f"bound {scan_bound:.4f}")
print(f"full coherence, g13 shifted by {abs(shifts[0]):.3f}: "
      f"highest lowest eigenvalue {shifted_eigenvalues.max():.2e}")
print(f"converse case g12=0.2, g13=g23=0.3: lowest eigenvalue "
      f"{converse_eigenvalue:.4f}")
print(f"stray light fraction: {stray:.2f}")
for (name, m, bound, p, q, diff, top, where, p_top, q_top) in cases:
    print(f"{name}: |g12| {m:.4f}, mismatch bound {bound:.4f}")
    print(f"{name}, at x3: |g13| {p:.4f}, |g23| {q:.4f}, "
          f"mismatch {diff:.4f}")
    print(f"{name}, largest mismatch on line: {top:.4f} at {where:.0f} nm "
          f"(|g13| {p_top:.4f}, |g23| {q_top:.4f})")
print(f"line searched: {line[0]:.0f} to {line[-1]:.0f} nm, step 1 nm")
print(f"laser linewidth (FWHM): {fwhm_pm:.1f} pm")
print(f"bandwidth: 1-|g12| = {band_loss:.2e}, bound {band_bound:.2e}")
print(f"largest longitudinal/transverse intensity, y-polarized pole light: {longitudinal:.2e}")
print(f"lagged copy: frequency sigma {sigma_ghz:.3f} GHz, "
      f"lag {lag_ns:.2f} ns")
print(f"lag as path in air or vacuum: {light_speed * lag_ns * 1e-6:.1f} mm")
print(f"lagged copy: |g12(lag)| {lag_12:.4f}, |g12(0)| {equal_12:.4f}")
print(f"lagged copy: |g13(0)| {equal_13:.4f}, |g23(0)| {equal_23:.4f}")
print("checks complete")
```

Printed output:

```
wavelength: 193.4 nm
wafer-side NA: 1.35; reduction: 4
mask-side NA: 0.3375
pole centre, radius / pupil radius: 0.8, 0.1
pole direction cosine s: 0.2700; radius: 0.03375
x1, x2, x3 at mask: 0.0, 358.15, 120.0 nm
x2 - x1 at wafer scale: 89.54 nm
equal poles, g12: -1.0000 -0.0000 i, modulus 1.0000
equal poles, g13: 0.4953 -0.0000 i, modulus 0.4953
equal poles, g23: -0.4953 +0.0000 i, modulus 0.4953
powers 0.6/0.4, g12: -1.0000 -0.0000 i, modulus 1.0000
powers 0.6/0.4, g13: 0.4953 -0.1737 i, modulus 0.5249
powers 0.6/0.4, g23: -0.4953 +0.1737 i, modulus 0.5249
scan at |g12| = 0.8: largest mismatch 0.6000, bound 0.6000
full coherence, g13 shifted by 0.001: highest lowest eigenvalue -6.66e-07
converse case g12=0.2, g13=g23=0.3: lowest eigenvalue 0.6641
stray light fraction: 0.01
finite poles: |g12| 0.9808, mismatch bound 0.1948
finite poles, at x3: |g13| 0.4942, |g23| 0.4911, mismatch 0.0031
finite poles, largest mismatch on line: 0.1403 at 2150 nm (|g13| 0.4488, |g23| 0.5891)
stray light: |g12| 0.9902, mismatch bound 0.1397
stray light, at x3: |g13| 0.4983, |g23| 0.4868, mismatch 0.0116
stray light, largest mismatch on line: 0.0118 at 180 nm (|g13| 0.0022, |g23| 0.0140)
both: |g12| 0.9712, mismatch bound 0.2381
both, at x3: |g13| 0.4973, |g23| 0.4826, mismatch 0.0147
both, largest mismatch on line: 0.1390 at 2150 nm (|g13| 0.4442, |g23| 0.5832)
line searched: -6000 to 6000 nm, step 1 nm
laser linewidth (FWHM): 0.3 pm
bandwidth: 1-|g12| = 2.14e-12, bound 2.07e-06
largest longitudinal/transverse intensity, y-polarized pole light: 1.23e-03
lagged copy: frequency sigma 1.021 GHz, lag 0.10 ns
lag as path in air or vacuum: 30.0 mm
lagged copy: |g12(lag)| 1.0000, |g12(0)| 0.8140
lagged copy: |g13(0)| 0.8140, |g23(0)| 1.0000
checks complete
```
